# Intrinsic gain of a saturated ballistic fin transistor: solution key

**Question.** An n-channel silicon fin transistor has a gate length of 18 nm. The top of its source–drain barrier is treated as one electrostatic node, coupled to gate, drain and source by constant capacitances $C_G$, $C_D$ and $C_S$.

(a) Derive $g_m/g_d$ in saturation by linearising the charge balance.
(b) Derive it again from lines of constant current.
(c) State what each route assumes.
(d) Find how injection from the drain limits the range of gate bias.
(e) Evaluate a model fin.

## Conventions and premises

The elementary charge is $q>0$. The source is grounded, so the contact electrochemical potentials are $\mu_S=0$ and $\mu_D=-qV_D$. The current $I$ is positive when electrons flow from source to drain. The temperature $T$ is fixed while the voltages vary, and

$$g_m=\left(\frac{\partial I}{\partial V_G}\right)_{V_D},\qquad g_d=\left(\frac{\partial I}{\partial V_D}\right)_{V_G}.$$

Let $\psi$ be the electrostatic potential at the barrier top. The lowest subband edge there lies at $E_{\rm top}=E_0-q\psi$, and all subbands shift rigidly with it. If the node holds $n$ electrons, its charge balance is

$$C_G(\psi-V_G)+C_D(\psi-V_D)+C_S\psi=Q_0-qn .$$

The constant $Q_0$ collects fixed charge and work-function offsets. With $C_\Sigma=C_G+C_D+C_S$,

$$C_\Sigma\psi+qn=C_GV_G+C_DV_D+Q_0. \tag{1}$$

In parts (a) and (b) the drain fills no states at the barrier top, and no electron tunnels through the barrier.

## (a) First derivation: linearised charge balance (5 marks)

Measure the energy $\varepsilon$ upward from $E_{\rm top}$. The source fills the states that move towards the drain, with occupation

$$f=\frac{1}{1+\exp[(E_0+\varepsilon-q\psi)/k_BT]} .$$

Let $M(\varepsilon)$ be the number of conducting modes, including spin and valleys, and let $D_+(\varepsilon)$ be the number of drain-bound states per unit energy assigned to the node. With unit transmission above each subband edge, Landauer's formula and the state count give

$$I=\frac{q}{h}\int_0^\infty M f\,d\varepsilon,\qquad n=\int_0^\infty D_+ f\,d\varepsilon .$$

Neither $M$ nor $D_+$ depends on bias. Since $\partial f/\partial\psi=-q\,\partial f/\partial\varepsilon$,

$$G\equiv\frac{dI}{d\psi}=\frac{q^2}{h}\int_0^\infty M\left(-\frac{\partial f}{\partial\varepsilon}\right)d\varepsilon>0,$$

$$C_Q\equiv q\frac{dn}{d\psi}=q^2\int_0^\infty D_+\left(-\frac{\partial f}{\partial\varepsilon}\right)d\varepsilon .$$

Here $C_Q$ is the quantum capacitance of the source-filled states. The differential of (1) is

$$(C_\Sigma+C_Q)\,d\psi=C_G\,dV_G+C_D\,dV_D .$$

Setting $dV_D=0$ and then $dV_G=0$, and multiplying by $G$, gives

$$g_m=\frac{G\,C_G}{C_\Sigma+C_Q},\qquad g_d=\frac{G\,C_D}{C_\Sigma+C_Q}. \tag{2}$$

Band structure and temperature enter through $G$ and $C_Q$, which are common to both conductances. Division gives

$$\boxed{\frac{g_m}{g_d}=\frac{C_G}{C_D}} \tag{3}$$

## (b) Second derivation: lines of constant current (5 marks)

This route uses neither Landauer's formula nor a quantum capacitance. It takes $I$ and $n$ to be functions of $\psi$ alone, with $n$ non-decreasing in $\psi$.

Change the two voltages together by finite amounts, with a parameter $s$:

$$V_G\to V_G+s,\qquad V_D\to V_D-\frac{C_G}{C_D}\,s .$$

The right side of (1) changes by $C_Gs-C_D(C_G/C_D)s=0$. The left side, $C_\Sigma\psi+qn(\psi)$, is strictly increasing in $\psi$, so it takes a given value at no more than one $\psi$. Hence $\psi$ stays fixed, and $I$ with it:

$$I\!\left(V_G+s,\;V_D-\frac{C_G}{C_D}s\right)=I(V_G,V_D).$$

Differentiate with respect to $s$ at $s=0$:

$$g_m-\frac{C_G}{C_D}\,g_d=0 .$$

For $g_d\neq0$ this is (3).

## (c) What each route assumes (3 marks)

Both routes assume the linear balance (1) with constant $C_G$, $C_D$, $C_S$ and $Q_0$, a grounded source, and no drain-filled states at the barrier top.

| | Route (a) | Route (b) |
|---|---|---|
| Current | Landauer integral, unit transmission above each subband edge | any differentiable function of $\psi$ alone |
| Node charge | integral over a bias-independent $D_+$ | any non-decreasing function of $\psi$ alone |
| Nonzero $g_d$ | follows from $G>0$ and $C_D>0$ | assumed |
| Outcome | $g_m$, $g_d$ and their ratio | the ratio |

Route (b) therefore also covers a transmission that is a fixed function of energy above the barrier top.

Tunnelling can make the current depend on $V_D$ at fixed $\psi$, because $V_D$ changes the barrier's shape. With $g_t=(\partial I/\partial V_D)_\psi$ and the node charge unchanged in form, (2) gains a term:

$$g_d=\frac{G\,C_D}{C_\Sigma+C_Q}+g_t .$$

Result (3) then requires $g_t=0$.

## (d) Range of gate bias (4 marks)

Now let the drain fill the source-bound states. Time-reversal symmetry gives these states the same $M$ and the same density as the drain-bound ones. Their occupation follows from $f$ by replacing $\psi$ with $\psi-V_D$. If $J(\psi)$ and $P(\psi)$ denote the source-only current and electron number of part (a), then

$$I=J(\psi)-J(\psi-V_D),\qquad n=P(\psi)+P(\psi-V_D).$$

Define $G_S=J'(\psi)$, $G_D=J'(\psi-V_D)$, $C_{QS}=qP'(\psi)$, $C_{QD}=qP'(\psi-V_D)$ and $C_T=C_\Sigma+C_{QS}+C_{QD}$. The differentials are

$$C_T\,d\psi=C_G\,dV_G+(C_D+C_{QD})\,dV_D,$$

$$dI=(G_S-G_D)\,d\psi+G_D\,dV_D .$$

Elimination of $d\psi$ gives

$$\frac{g_m}{g_d}=\frac{C_G}{C_D+C_{QD}+C_T\,\dfrac{G_D}{G_S-G_D}} . \tag{4}$$

For one subband of degeneracy $\nu$ (spin times valleys), let $\eta=(q\psi-E_0)/k_BT$ and $\eta_D=\eta-qV_D/k_BT$. Then

$$J=\frac{\nu qk_BT}{h}\ln(1+e^{\eta}),\qquad G_S=\frac{\nu q^2/h}{1+e^{-\eta}},\qquad G_D=\frac{\nu q^2/h}{1+e^{-\eta_D}} .$$

For $V_D>0$ this gives $G_S>G_D$, so both added terms in the denominator of (4) are positive and the gain lies below $C_G/C_D$. At fixed $\eta$, both terms vanish as $\eta_D\to-\infty$, and (3) returns.

At fixed $V_D$, $\partial\psi/\partial V_G=C_G/C_T>0$, so a higher gate voltage raises both $\eta$ and $\eta_D$. The expressions for $G_S$ and $G_D$ give

$$\frac{G_D}{G_S-G_D}=\frac{1+e^{\eta}}{e^{qV_D/k_BT}-1}>e^{-qV_D/k_BT}+e^{\eta_D}.$$

Result (3) thus applies when both added terms in (4) are small compared with $C_D$:

$$C_{QD}\ll C_D,\qquad C_T\,\frac{1+e^{\eta}}{e^{qV_D/k_BT}-1}\ll C_D .$$

The second condition requires $e^{qV_D/k_BT}\gg C_T/C_D$ at every gate bias. It also requires $e^{\eta_D}\ll C_D/C_T<1$, which places the barrier top above $\mu_D$ and so limits the gate bias from above.

## (e) Model fin (3 marks)

The gate covers two side walls of height $H$ and a top of width $W$. The assumed dimensions are $H=$ 40 nm and $W=$ 6 nm. The gate insulator has an assumed thickness $t=$ 1.5 nm and an assumed relative permittivity $\kappa=$ 4. The node is modelled as a plane across the fin at an assumed distance $d=$ 14 nm from the drain and $L-d$ from the source. Planar capacitor formulas are assumed for all three couplings:

$$C_G=\frac{\kappa\varepsilon_0(2H+W)L}{t},\qquad C_D=\frac{\varepsilon_{\rm Si}\varepsilon_0WH}{d},\qquad C_S=\frac{\varepsilon_{\rm Si}\varepsilon_0WH}{L-d}.$$

With $\varepsilon_{\rm Si}=$ 11.7 at 300 K (compiled value, Ioffe Institute), $C_G=$ 228 $q$/V and $C_D=$ 11.1 $q$/V. Equation (3) gives

$$\frac{g_m}{g_d}=\frac{\kappa(2H+W)Ld}{\varepsilon_{\rm Si}WHt},$$

which equals **20.6** for this model.

To check the result without linearising, take one parabolic subband with assumed mass $m=$ 0.2 $m_e$, assumed degeneracy $\nu=$ 4 and assumed $E_0=$ 0.3 eV. Set $Q_0=0$, which fixes the zero of $V_G$. The node is assigned the barrier-top electron density over the length $L$:

$$P=\nu L\int_0^\infty\frac{dk}{2\pi}\,f=\frac{\nu L}{2\hbar}\sqrt{\frac{mk_BT}{2\pi}}\;F_{-1/2}(\eta),$$

$$F_{-1/2}(\eta)=\frac{1}{\sqrt\pi}\int_0^\infty\frac{x^{-1/2}\,dx}{1+e^{x-\eta}} .$$

Equation (1) is solved numerically with both contacts included. The conductances are central differences of the current, with voltage steps of 0.01 $k_BT/q$ on either side.

| $V_G$ (V) | $V_D$ (V) | $\eta$ | $\eta_D$ | $C_{QS}/C_\Sigma$ | $g_m$ (A/V) | $g_d$ (A/V) | $g_m/g_d$ |
|---|---|---|---|---|---|---|---|
| 0.25 | 0.7 | −2.63 | −29.7 | 0.0341 | 8.30 × 10⁻⁶ | 4.03 × 10⁻⁷ | 20.6 |
| 0.6 | 0.7 | 6.98 | −20.1 | 0.115 | 1.14 × 10⁻⁴ | 5.54 × 10⁻⁶ | 20.6 |
| 0.6 | 0.1 | 5.54 | 1.68 | 0.131 | 1.44 × 10⁻⁵ | 1.35 × 10⁻⁴ | 0.107 |

The first two rows have different transconductances and the same gain, $C_G/C_D$. In the third row the drain fills states at the barrier top, and the gain falls to the value given by (4).

The finite displacement of part (b) can be checked from the second row. Raising $V_G$ by 5 mV and lowering $V_D$ by $C_G/C_D$ times this step, which rounds to 103 mV, leaves the current unchanged within a relative difference of 10⁻⁶.